# When a vertical mesa wall preserves the one-dimensional junction field

Consider a long slab mesa whose fully depleted layer has thickness $L$, half-width $a$ and permittivity $\varepsilon_s$. Flat conducting planes at $z=0$ and $z=L$ hold it at potentials $0$ and $V$, with $V>0$. The layer carries a fixed, uniform positive charge density $\rho$. Its vertical walls at $x=\pm a$ carry no charge, and the medium outside has permittivity $\varepsilon_o$. In atomic units, Gauss's law is $\nabla\cdot(\varepsilon\nabla\phi)=-4\pi\rho$. Two potentials can be formed from the data, the applied drop $V$ and

$$G=\frac{4\pi\rho L^2}{\varepsilon_s}.$$

The remaining quantities combine into $a/L$ and $r=\varepsilon_o/\varepsilon_s$. Let the two planes first extend beyond the mesa. Since the equation is linear in its sources, the vertical slope $F=\partial\phi/\partial z$ must have the form

$$F=\frac{V}{L}f_V+\frac{G}{L}f_G,$$

where $f_V$ and $f_G$ depend on position in units of $L$, on $a/L$ and on $r$. With the charge removed, the potential $Vz/L$ satisfies every condition both inside and outside, so $f_V=1$ for any $r$. The wall can therefore act on the field only through the charge term. If the wall lets no electric flux pass, nothing in the problem singles out a value of $x$, and a solution independent of $x$ is to be expected. It remains to show that this solution is the right one, and what happens when flux does pass.

**The field and the wall conditions.** Write $s=z/L$. Without any dependence on $x$, Gauss's law is $d^2\phi_1/ds^2=-G$. Two integrations give $\phi_1=C_0+C_1s-Gs^2/2$. The plane at $s=0$ requires $C_0=0$, and the plane at $s=1$ requires $C_1=V+G/2$. Hence

$$\phi_1=Vs+\frac G2s(1-s),\qquad F_1=\frac VL+\frac GL\left(\frac12-s\right).$$

The electric field component is $E_z=-F_1$. The slope is largest at $s=0$, the p+ side, and smallest at $s=1$, the n+ side. It stays positive throughout the layer if $V>G/2$, which is the condition for full depletion in this model.

A wall without surface charge imposes two conditions. The potential is continuous, which makes the tangential field continuous as well. The normal displacement is also continuous:

$$\varepsilon_s\,\partial_n\phi_{\rm in}=\varepsilon_o\,\partial_n\phi_{\rm out}.$$

Here $n$ points out of the mesa. If $\varepsilon_o=0$ and the outside field is finite, this becomes $\partial_n\phi_{\rm in}=0$. The normal of a vertical wall has no $z$ component, while $\phi_1$ varies only with $z$, so $\partial_n\phi_1=0$. Thus $\phi_1$ satisfies Gauss's law, both electrode conditions and the wall condition.

No other solution exists. Let $u$ be the difference of two solutions. The charge is the same in both, so $\nabla^2u=0$. Also $u=0$ on the electrodes and $\partial_nu=0$ on the wall. Integrating $\nabla\cdot(u\nabla u)=|\nabla u|^2+u\nabla^2u$ over the mesa gives

$$\int_{\rm in}|\nabla u|^2\,d^3r=\oint u\,\partial_nu\,dS=0.$$

Therefore $u$ is constant, and its value on the electrodes makes it zero. This proves the preservation of the one-dimensional field at $r=0$. The argument did not use the slab shape, so it holds for a mesa of any cross-section with vertical walls. It also holds for a fixed charge that varies with $z$, provided $\phi_1$ is the corresponding one-dimensional solution.

**What a negligible permittivity means.** Every real surround has $r>0$, so the limit needs its own proof. Place the mesa in a fixed bounded enclosure, whose outer boundary is either held at given potentials or crossed by no flux. Let $v$ be any smooth enough function that is continuous across the wall and zero wherever the potential is prescribed. Multiply Gauss's law by $v$, integrate by parts in both regions and divide by $\varepsilon_s$. The wall terms cancel because the normal displacement is continuous, leaving

$$\int_{\rm in}\nabla\phi\cdot\nabla v+r\int_{\rm out}\nabla\phi\cdot\nabla v=\frac{4\pi}{\varepsilon_s}\int_{\rm in}\rho v.$$

Since $\partial_n\phi_1=0$ on the wall, $\phi_1$ satisfies the same equation without the outside term. Now let $\Phi$ equal $\phi_1$ inside, and continue it outside by any function of finite field energy that is continuous at the wall and takes the prescribed potentials. Put $w=\phi-\Phi$, choose $v=w$ and subtract the two equations:

$$\int_{\rm in}|\nabla w|^2+r\int_{\rm out}|\nabla w|^2=-r\int_{\rm out}\nabla\Phi\cdot\nabla w.$$

From $|\nabla w+\tfrac12\nabla\Phi|^2\ge0$ it follows that $-\nabla\Phi\cdot\nabla w\le|\nabla w|^2+\tfrac14|\nabla\Phi|^2$. The outside integrals of $|\nabla w|^2$ then cancel, and

$$\int_{\rm in}|\nabla(\phi-\phi_1)|^2\le\frac r4\int_{\rm out}|\nabla\Phi|^2.$$

The right side tends to zero with $r$, because $\Phi$ can be kept fixed. The interior field therefore tends to the one-dimensional field in mean square. This does not promise convergence at every point, and a corner treated below shows why the distinction matters.

**The condition that fails.** Return to the extended planes and suppose that $\phi_1$ survives inside although $r>0$. Continuity of potential fixes the outside potential on the wall. Subtract the linear part and call the remainder $\psi=\phi_{\rm out}-Vs$. It is harmonic outside, vanishes on both planes and decays far away. On the wall it equals $Gs(1-s)/2$. If the displacement were continuous too, then $\partial_n\psi=0$ on the wall, and the energy identity used above would give $\int_{\rm out}|\nabla\psi|^2=0$. This would force $\psi=0$, contrary to its wall value when $G\ne0$. Continuity of potential can be kept, but **continuity of normal displacement** fails.

The size of the failure follows from a sine series. With $q=n\pi$, the coefficients of the wall value are

$$b_n=2\int_0^1\frac G2s(1-s)\sin(qs)\,ds.$$

Integrate by parts twice. The boundary terms vanish because $s(1-s)$ and $\sin(qs)$ are both zero at the ends, and the second derivative of $s(1-s)$ is $-2$. Thus

$$b_n=\frac{2G}{q^2}\int_0^1\sin(qs)\,ds=\frac{2G(1-\cos n\pi)}{(n\pi)^3},$$

which is $4G/(n\pi)^3$ for odd $n$ and zero for even $n$. Let $k=n\pi/L$. Outside the right-hand wall each term decays as $e^{-k(x-a)}$, so the outward electric field at the wall is

$$E_{n,\rm out}=-\partial_x\phi_{\rm out}=\sum_n k\,b_n\sin(kz).$$

The field $\phi_1$ supplies no normal displacement from inside. Gauss's law across the wall would then demand a surface charge $\sigma$ with $4\pi\sigma=\varepsilon_oE_{n,\rm out}$. This is the positive charge needed to hold the one-dimensional field in place. A charge-free wall does not have it, so the potential must change.

**The corrected field.** Add to each region the harmonic terms that vanish on the planes:

$$\phi_{\rm in}=\phi_1+\sum_n A_n\frac{\cosh kx}{\cosh ka}\sin kz,$$

$$\phi_{\rm out}=Vs+\sum_n B_ne^{-k(x-a)}\sin kz.$$

The hyperbolic cosine is even in $x$, as the symmetry of the mesa requires. Continuity of potential gives $B_n=A_n+b_n$. With $t_n=\tanh ka$, continuity of displacement gives $\varepsilon_skA_nt_n=-\varepsilon_okB_n$. Division by $\varepsilon_sk$ and elimination of $B_n$ yield $A_nt_n=-r(A_n+b_n)$, so

$$A_n=-\frac{r}{r+t_n}\,b_n,\qquad B_n=\frac{t_n}{r+t_n}\,b_n.$$

For a wide mesa, $a\gg L/\pi$, every $t_n$ is close to 1. All terms of the wall potential are then reduced by the same factor, and the series sums back to the parabola:

$$\phi_{\rm wall}=Vs+\frac{1}{1+r}\frac G2s(1-s),$$

$$F_{\rm wall}=\frac VL+\frac{F_1-V/L}{1+r}.$$

The wall field is drawn towards its mean. As $r\to0$ it becomes $F_1$. As $r\to\infty$ it becomes the uniform field $V/L$, because the surround then imposes its own linear potential on the wall. The integral of $F_{\rm wall}$ over the height remains $V$ in every case. Away from the wall the slowest term falls as $e^{-\pi(a-x)/L}$, which gives a decay length of $L/\pi$.

For a narrow mesa, $t_n\simeq ka$ in the lowest terms. A small permittivity ratio is then not sufficient. The lowest correction $A_1$ is small beside $b_1$ only if $r\ll\tanh(\pi a/L)$, or $r\ll\pi a/L$ when $a\ll L$. A thin fin holds little charge per unit of wall area, and a given leakage of flux disturbs it more.

**A GaAs example.** Take a GaAs punch-through diode with rough typical parameters: relative permittivity 12.9, a drift layer 2000 nm thick with $10^{16}$ donors per cm³, and a total drop of 40 V including the built-in part. The half-width is 5000 nm. Converted from atomic units, $G=56.1$ V. The full-depletion voltage is $G/2=28.1$ V, below the 40 V present. The mean field is $40\ \mathrm V/2000\ \mathrm{nm}=0.200$ MV/cm, and the charge adds or removes $28.1\ \mathrm V/2000\ \mathrm{nm}=0.140$ MV/cm at the ends. The one-dimensional field thus runs from 0.340 MV/cm (0.0034 V/Å) at the p+ plane to 0.060 MV/cm at the n+ plane.

In air, $r=1/12.9=0.0775$, and the wall peak is

$$0.200+\frac{0.140}{1.0775}=0.330\ \mathrm{MV/cm},$$

which is 3.0% below the bulk peak. With a coating of relative permittivity 7 that fills the outside space, and all else fixed, $r=0.543$. The wall peak becomes $0.200+0.140/1.543=0.291$ MV/cm, a reduction of 14.5%. A direct two-dimensional solution of Gauss's law gives the same two peaks, 0.330 and 0.291 MV/cm. At mid-height the wall potential falls by 0.50 V in air and by 2.47 V under the coating. A thin coating with air beyond it does less: at a thickness of 200 nm the peak reduction is about 9%.

The displacement mismatch can be read as a charge. With the one-dimensional potential imposed on the wall, the outside normal field at mid-height is 0.104 MV/cm. The wall charge needed to hold that potential is there $5.8\times10^{10}$ elementary charges per cm² in air, and seven times as much, $4.0\times10^{11}$ per cm², under the coating. When the calculated charge profile was added to the coated wall in the two-dimensional solution, the one-dimensional wall potential returned to within 1% of the 2.47 V shift.

The decay length is $2000/\pi=637$ nm, and the potential shift at the centre of the wide mesa in air is only 0.4 mV. A thin fin, meaning a long slab of half-width 200 nm (labelled "pillar" in the output), behaves differently. Now $\tanh(\pi a/L)=0.304$, so the lowest term at the wall is reduced by the fraction $0.0775/(0.0775+0.304)=0.20$ instead of 0.07. The potential at the fin's centre shifts by $-1.38$ V. The same air that hardly touches the middle of the wide mesa alters the whole fin. A round pillar of radius 200 nm has more wall for its volume, and its centre shifts by about $-3.6$ V.

**An exception and an open edge.** Displacement continuity need not fail for every outer arrangement. At distance $d$ outside the wall, consider

$$\phi_{\rm out}=\phi_1(z)+\frac G2\left(\frac dL\right)^2.$$

Its second derivative in $z$ is $-G/L^2$ and its second derivative in $d$ is $+G/L^2$, so it is harmonic. At $d=0$ it equals $\phi_1$ and has zero normal slope. Both wall conditions hold for any $r$. If the outer boundaries are held at the values of this function, the one-dimensional field survives beside any dielectric. A numerical solution for the coating, with the outer boundary 2000 nm from the wall, reproduced this potential to about $10^{-13}$ V. Such graded potentials differ from those of flat extended planes, which is why the earlier proof of failure does not apply to them.

The opposite departure occurs when the p+ electrode ends at the wall and a tall conducting post of the same width stands on it, while the n+ plane still extends beyond the mesa. Near the edge, let $R$ be the distance from the corner and $\theta$ the angle from the p+ plane. The semiconductor fills $0<\theta<\pi/2$ and air fills $\pi/2<\theta<3\pi/2$. The leading potential vanishes on both conducting faces, so try $R^\lambda\sin\lambda\theta$ inside and $CR^\lambda\sin\lambda(3\pi/2-\theta)$ outside. The fixed charge enters only in terms of higher order in $R$. The two wall conditions are

$$\sin\frac{\lambda\pi}{2}=C\sin\lambda\pi,\qquad \cos\frac{\lambda\pi}{2}=-rC\cos\lambda\pi.$$

Dividing the second by the first gives $\cot(\lambda\pi/2)=-r\cot\lambda\pi$. With $c=\cot(\lambda\pi/2)$ and $\cot\lambda\pi=(c^2-1)/(2c)$, this becomes $2c^2=r(1-c^2)$, or $c^2=r/(2+r)$. The positive root gives the lowest exponent:

$$\lambda=1-\frac2\pi\arctan\sqrt{\frac{r}{2+r}}.$$

For air $\lambda=0.879$. The field varies as $R^{\lambda-1}$ and therefore grows without bound, though slowly, at an ideally sharp corner. The mean-square limit still holds. For a mesa of half-width 3000 nm with a post 4000 nm tall and 4000 nm of space beside it, closed by outer boundaries that no flux crosses, the root-mean-square error of the interior field, relative to the root-mean-square one-dimensional field, is 3.3%, 0.45% and 0.047% at $r=0.5$, 0.05 and 0.005 on a grid with a 100 nm step. That step is too coarse for the sharp corner: a grid refined there raises the three values to about 3.8%, 0.51% and 0.053%. The error still falls nearly in proportion to $r$.

In this open geometry with air, the vertical field averaged over the first 100 nm of wall is 0.356 MV/cm, against 0.333 MV/cm in the bulk. Halving the grid step moves the open value by 0.0011 MV/cm, and doubling the post height and side space moves it by 0.0008 MV/cm. A grid refined at the corner settles at 0.357 MV/cm, and at 0.358 MV/cm in a much larger enclosure. This 100 nm average is thus about 7% above the bulk average, whereas extended planes put it below. The relief found for extended planes must not be carried over to a contact that stops at the wall.

**Beside a real device.** One assumption that is easily broken is the absence of wall charge. In the wide mesa in air, a uniform $10^{11}$ elementary charges per cm² shifts the mid-wall potential by 0.97 V. About $5\times10^{10}$ per cm² already equals the dielectric shift in size. Charge on a poorly passivated GaAs surface can be roughly $10^{12}$ per cm², depending on its treatment. The linear model would then give a shift near 10 V, with the sign of the charge, which is too large to treat as a small correction. Positive charge of this size would also lift the wall potential above $V$ near the n+ plane. Electrons would gather there, and the assumption of full depletion would fail. A wall tilted by 1° also breaks the proof: the one-dimensional peak field then has a normal component of 0.006 MV/cm, which the wall condition at $r=0$ forbids.

The other neglected effects are smaller here. Mobile electrons from an n+ layer with $10^{18}$ donors per cm³ lower the bulk peak by 0.06% at 300 K and 0.09% at 450 K, in an estimate that omits degeneracy. Such a layer is degenerate at 300 K, and Fermi-Dirac statistics raise the two values to about 0.08% and 0.11%, which are still negligible. In the depletion approximation, a p+ side with $10^{19}$ acceptors per cm³ depletes over 2.4 nm and takes up 0.04 V. The thermal spread of its holes raises this drop to about 0.07 V, still negligible beside 40 V, and lifts the field by 2 to 3% (the larger value when the mild degeneracy of the holes is included) within roughly a nanometre of the junction. The peak is 85% of a rough critical field of 0.4 MV/cm. With rough ionization coefficients, taken equal for electrons and holes, the ionization integral is 0.14 and the carrier multiplication $1/(1-0.14)=1.16$. The result is sensitive to the coefficients: separate ones for electrons and holes can raise the multiplication to between 1.5 and 1.8. The diode is below avalanche in these estimates, but with no wide margin. Tunnelling across the gap carries a factor of about $e^{-53}$ in a two-band estimate and can be ignored.

GaAs has a smaller gap than the materials used for the highest fields, but the electrostatics carries over. For a wide mesa between extended planes, the fractional reduction of the wall peak is

$$\frac{F_1(0)-F_{\rm wall}(0)}{F_1(0)}=\frac{r}{1+r}\,\frac{G/2}{V+G/2}.$$

It depends on the permittivity ratio and on $G/V$, not on the absolute field. It assumes that one uniform dielectric fills the outside space, that the wall stays free of charge, and that the surround, which carries the same tangential field as the wall, remains insulating at that field. For a coating of finite thickness with air beyond it, the reduction lies between the value for air and the value for a coating that fills the space. The numerical output below lists most of the values used here.

## Calculated quantities

```
GaAs relative permittivity, rough: 12.9
coating relative permittivity, rough: 7
drift thickness: 2000 nm
mesa half-width: 5000 nm
drift donors: 1e+16 cm^-3
total voltage: 40 V
curvature voltage G: 56.109 V
full-depletion voltage G/2: 28.054 V
mean field: 0.2 MV/cm
bulk peak field: 0.34027 MV/cm
bulk peak field converted: 0.0034027 V/angstrom
bulk minimum field: 0.059728 MV/cm
air permittivity ratio: 0.077519
air wall peak, formula: 0.33018 MV/cm
air wall peak, grid: 0.33018 MV/cm
air peak reduction: 2.9657 %
air mid-wall potential shift: -0.50458 V
air holding charge at mid-wall: 5.7555e+10 e/cm^2
coating permittivity ratio: 0.54264
coating wall peak, formula: 0.29093 MV/cm
coating wall peak, grid: 0.29093 MV/cm
coating peak reduction: 14.501 %
coating mid-wall potential shift: -2.4671 V
coating holding charge at mid-wall: 4.0288e+11 e/cm^2
outside normal field for bulk wall data, middle: 0.10415 MV/cm
inward decay length: 636.62 nm
air mesa-centre potential shift: -0.00040431 V
pillar half-width: 200 nm
pillar tanh(pi a/L): 0.30422
pillar centre potential shift in air: -1.3845 V
special outer potential, largest error: 1.1e-13 V
open mesa rms field error at r=0.5: 3.2552 %
open mesa rms field error at r=0.05: 0.45331 %
open mesa rms field error at r=0.005: 0.047192 %
air open-corner exponent: 0.87852
open edge, mean over first 100 nm: 0.35615 MV/cm
bulk, mean over first 100 nm: 0.33326 MV/cm
open edge grid shift: 0.0011 MV/cm
open edge box shift: 0.00084 MV/cm
mid-wall shift from 1e11 e/cm^2: 0.96653 V
wall charge matching air shift: 5.2205e+10 e/cm^2
normal bulk field at 1 degree tilt: 0.0059386 MV/cm
n+ donors: 1e+18 cm^-3
mobile-electron peak shift at 300 K: -0.0638 %
mobile-electron peak shift at 450 K: -0.093 %
p+ acceptors: 1e+19 cm^-3
p+ depletion depth: 2.43 nm
p+ voltage drop: 0.0413 V
rough critical field: 0.4 MV/cm
rough ionization integral: 0.138
rough carrier multiplication: 1.16
rough tunnelling exponent: 52.9
```
